# RPA and self-consistent GW: one functional, two Green functions

Put two electrons of opposite spin on two equivalent sites. An electron hops between the sites with amplitude $-t$, and a doubly occupied site costs an energy $U$. The ground state mixes two symmetric configurations. In the covalent one each site holds one electron, and its energy is zero. In the ionic one both electrons share a site, and its energy is $U$. Each is an equal superposition of two basis states, and each covalent state connects to each ionic state by one hop, so the matrix element between them is $\frac12\cdot4\cdot(-t)=-2t$. The lower eigenvalue of

$$
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}
\quad\text{is}\quad
E_{\rm exact}=\frac U2-\sqrt{\frac{U^2}{4}+4t^2}.
$$

Stretching the pair means letting $t\to0$ at fixed $U$. Take $U=1$ hartree and $t=0.1$ hartree, round values that stand for no particular molecule. The exact energy of the model is $-0.0385$ hartree. The random-phase approximation (RPA) gives $+0.0317$ hartree, and fully self-consistent GW (scGW) gives $+0.0982$ hartree. Two methods that differ by $0.0666$ hartree, or $1.81$ eV, in so small a system do not have the same total energy.

## Why the belief tempts

The belief is that RPA and scGW total energies are the same thing computed in two ways. There is a good reason for it. Both sum the ring diagrams, both screen the interaction with a bubble of two Green functions, and both follow from the same energy functional. The step that fails is the next one, from "the same functional" to "the same number". A functional has a value only once its argument is given, and the two methods supply different Green functions.

## The functional

I use zero temperature, imaginary frequency $i\omega$ and spin-restricted Green functions, with $G_{ij}(\tau)=-\langle T c_i(\tau)c_j^\dagger(0)\rangle$. The symbol ${\rm Tr}$ includes $\int d\omega/2\pi$, the orbitals and the spin, with a factor $e^{i\omega0^+}$ where convergence needs it; ${\rm tr}$ runs over sites only. Let $G_0^{-1}=i\omega+\mu-h$, where $h$ holds the kinetic energy and the external potential. At fixed particle number $N$ the Klein functional is

$$
E_K[G]=\Phi[G]-{\rm Tr}\ln(-G^{-1})-{\rm Tr}(G_0^{-1}G-1)+\mu N .
$$

The GW choice is $\Phi=E_H+E_x+\Phi_c$, with Hartree energy, exchange energy and

$$
\Phi_c=\frac12\int\frac{d\omega}{2\pi}\,{\rm tr}\,[\ln(1-vP)+vP],
\qquad P_{ij}(\tau)=2G_{ij}(\tau)G_{ji}(-\tau).
$$

The 2 in $P$ counts spin. The term $+vP$ removes the first-order part of the logarithm. With $G_{ij}(0^+)=\gamma_{ij}-\delta_{ij}$ and $G_{ji}(0^-)=\gamma_{ji}$, where $\gamma$ is the density matrix per spin, that part is $-\frac12\int\frac{d\omega}{2\pi}{\rm tr}\,vP=E_x+\frac12\sum_i v_{ii}n_i$. The first piece is already counted in $E_x$; the second is the interaction of each electron with itself, which the Hamiltonian does not contain. For the two-site model below the sum is $-\frac U2+U=+\frac U2$.

**Stationary point.** Define $W=(1-vP)^{-1}v$ and $W_c=W-v$. Varying the logarithm gives $-{\rm tr}\,W\delta P$, so

$$
\delta\Phi_c=-\frac12\int\frac{d\omega}{2\pi}\,{\rm tr}\,W_c\,\delta P .
$$

In imaginary time $\delta P$ contains two terms, one for each $G$. They contribute equally, as relabelling $i\leftrightarrow j$ and $\tau\to-\tau$ shows, because $W_c$ is symmetric. Hence

$$
\delta\Phi_c=-2\int d\tau\sum_{ij}G_{ij}(\tau)W_{c,ij}(\tau)\,\delta G_{ji}(-\tau).
$$

This has the form ${\rm Tr}\,\Sigma_c\delta G$, whose spin sum supplies the 2, with $\Sigma_c=-GW_c$ in imaginary time. That is the GW correlation self-energy. The static terms $E_H+E_x$ add the Hartree and exchange potentials, so $\delta\Phi={\rm Tr}\,\Sigma\,\delta G$. Since $-{\rm Tr}\ln(-G^{-1})={\rm Tr}\ln(-G)$,

$$
\delta E_K={\rm Tr}\,(\Sigma+G^{-1}-G_0^{-1})\,\delta G .
$$

It vanishes when $G^{-1}=G_0^{-1}-\Sigma[G]$, which is the scGW equation. The scGW energy is $E_K$ at that solution.

**Non-interacting argument.** Now insert a Kohn-Sham Green function, $G_s^{-1}=G_0^{-1}-v_s$, where $v_s$ is the static potential added to the external one. For a level $\varepsilon$ the logarithmic term is $-\int\frac{d\omega}{2\pi}e^{i\omega0^+}\ln(\varepsilon-\mu-i\omega)$. Its derivative with respect to $\varepsilon$ is the occupation of the level, and it is zero for an empty level, so it equals $\varepsilon-\mu$ for an occupied one. The next term is $-{\rm Tr}\,v_sG_s$, minus the expectation value of $v_s$. Together with $\mu N$ they leave

$$
\sum_{\rm occ}(\varepsilon-\langle v_s\rangle)=T_s+V_{\rm ext},
$$

$$
E_K[G_s]=T_s+V_{\rm ext}+E_H+E_x+\Phi_c[G_s].
$$

This is the RPA total energy, with exact exchange on the same orbitals and $E_c^{\rm RPA}=\Phi_c[G_s]$. The belief is therefore right about the functional. But $G_s$ does not in general solve the scGW equation: its self-energy is static, whereas $\Sigma_c$ depends on frequency.

## The RPA value for two sites

Write the repulsion as $\frac U2\sum_i n_i(n_i-1)$, which costs $U$ for a doubly occupied site, so that $v=U$ acts between all spins, as the Coulomb interaction does. This choice matters for the approximations. The same operator written as $U\sum_i n_{i\uparrow}n_{i\downarrow}$ gives a different ring sum: at $t=U=1$ hartree its RPA energy is $-1.5681$ instead of $-1.5858$ hartree (exact $-1.5616$), and for $U>2t$ the argument of its logarithm turns negative. All RPA and scGW values here belong to the first form. With $\frac12$ electron per spin on each site, $E_H=\frac U2(1+1)=U$ and $E_x=-\frac U2\cdot4\cdot\frac14=-\frac U2$. Both electrons of the Kohn-Sham system occupy the bonding orbital at $-t$, so the energy without correlation is $-2t+U/2$. Symmetry leaves no freedom in the Kohn-Sham potential except a constant, which makes $G_s$ unique here. In a less symmetric system the RPA energy also depends on which orbitals are used.

Measure energies from mid-gap. For $\tau>0$,

$$
G_{s,11}(\tau)=-\tfrac12e^{-t\tau},\quad
G_{s,12}(\tau)=\tfrac12e^{-t\tau},\quad
G_{s,11}(-\tau)=G_{s,12}(-\tau)=\tfrac12e^{-t\tau}.
$$

Thus $P_{11}=-\frac12e^{-2t|\tau|}$ and $P_{12}=+\frac12e^{-2t|\tau|}$. The even mode $P_+=P_{11}+P_{12}$ vanishes. With $\Delta=2t$ the odd mode, in which charge moves between the sites, is

$$
P_-(i\omega)=-\frac{2\Delta}{\omega^2+\Delta^2},\qquad
1-UP_-=\frac{\omega^2+\Omega^2}{\omega^2+\Delta^2},\qquad
\Omega^2=\Delta^2+2U\Delta .
$$

Two integrals are needed. First, $\int\frac{d\omega}{2\pi}\ln\frac{\omega^2+\Omega^2}{\omega^2+\Delta^2}=\Omega-\Delta$, since both sides vanish at $\Omega=\Delta$ and have unit derivative in $\Omega$. Second, $\int\frac{d\omega}{2\pi}\frac{2\Delta}{\omega^2+\Delta^2}=1$. Therefore

$$
E_c^{\rm RPA}=\tfrac12(\Omega-\Delta-U),\qquad
E_{\rm RPA}=-3t+\sqrt{t^2+tU}.
$$

At $t=0.1$ hartree, $\Omega=\sqrt{0.04+0.40}=0.6633$ hartree, so $E_c^{\rm RPA}=\frac12(0.6633-0.2-1)=-0.2683$ hartree. Adding $-0.2+0.5=0.3$ gives $0.0317$ hartree.

## The same functional at the scGW solution

The scGW equation has to be solved numerically, but the model simplifies it. I consider the solution that keeps the spin, site and particle-hole symmetries. Each site then holds $\frac12$ electron per spin, and the static self-energy is $U-U/2=U/2$ on both sites. It does not change during self-consistency, and $E_H+E_x$ stays at $U/2$.

So $G_s^{-1}=G_0^{-1}-U/2$. Subtract $E_K[G_s]$ from $E_K[G]$. The logarithms combine into ${\rm Tr}\ln(G_s^{-1}G)$. In the next term $G_0^{-1}G=G_s^{-1}G+\frac U2G$, and the part with $U/2$ is the same for both arguments because it depends only on $N$. What remains is

$$
E_K[G]=-2t+\frac U2+\Phi_c[G]+{\rm Tr}\,[\ln x-x+1],
\qquad x=G_s^{-1}G .
$$

At $G=G_s$ we have $x=1$, the trace vanishes, and the RPA energy returns. Evaluating this expression at both Green functions gives, in hartree with $U=1$:

| $t$ | exact | RPA | scGW |
|---:|---:|---:|---:|
| 0.50 | −0.6180 | −0.6340 | −0.6212 |
| 0.20 | −0.1403 | −0.1101 | −0.0719 |
| 0.10 | −0.0385 | 0.0317 | 0.0982 |
| 0.05 | −0.0099 | 0.0791 | 0.1772 |
| 0.02 | −0.0016 | 0.0828 | 0.2204 |

At $t=0.1$ hartree the difference splits into two parts. $\Phi_c$ rises from $-0.2683$ to $-0.1647$ hartree, while the trace falls from zero to $-0.0371$ hartree. The net change is $0.1037-0.0371=0.0666$ hartree.

The rise of $\Phi_c$ goes with weaker polarization at low frequency. For each mode the integrand is $\ln(1+y)-y$ with $y=-UP\ge0$, and this becomes less negative as $y$ shrinks. The static odd polarization drops in magnitude from $10.0$ to $4.4$ hartree$^{-1}$. This is one point of the frequency integral; it indicates the trend but does not show that the polarization is weaker at every frequency. The even mode acts the other way but is small: it goes from zero to $-0.25$ hartree$^{-1}$. That nonzero value is itself a defect. The even mode couples to the total charge, which is conserved, so its true response is zero. A bubble of dressed Green functions without vertex corrections does not respect this.

## Why the difference has to appear

Near $G_s$ the expression $\ln x-x+1$ is of second order in $x-1$. The first-order change of the energy is then

$$
\delta E_K={\rm Tr}\,\Sigma_c[G_s]\,\delta G .
$$

Along the straight line from $G_s$ to the scGW solution at $t=0.1$ hartree, this slope is $0.1286$ hartree per unit fraction of the path. A finite difference of the energy gives the same figure. At the far end the slope vanishes within numerical error. RPA thus reads the functional on a hillside, and scGW reads it at a stationary point.

For weak coupling the height difference can be found in closed form. We need $\Sigma_c[G_s]$. From $W_{c,-}=U^2P_-/(1-UP_-)=-2U^2\Delta/(\omega^2+\Omega^2)$ we get $W_{c,-}(\tau)=-(U^2\Delta/\Omega)e^{-\Omega|\tau|}$. Since $W_{c,+}=0$, the site elements are $W_{c,11}=\frac12W_{c,-}$ and $W_{c,12}=-\frac12W_{c,-}$. The bonding element is $\Sigma_b=\Sigma_{11}+\Sigma_{12}$. For $\tau>0$ both terms equal $\frac14e^{-t\tau}W_{c,-}$; for $\tau<0$ they cancel. Transforming to frequency,

$$
\Sigma_b(i\omega)=\frac{A}{i\omega-a},\qquad
A=\frac{U^2\Delta}{2\Omega},\qquad a=t+\Omega .
$$

Now set $G=G_s+\eta\,\delta$ with $\delta=G_s\Sigma_cG_s$, the leading solution of Dyson's equation. The linear term is $\eta\,{\rm Tr}(G_s\Sigma_c)^2$. The trace contributes $-\frac12\eta^2\,{\rm Tr}(G_s\Sigma_c)^2$, because $x-1=\eta\,\Sigma_cG_s$. The second variation of $\Phi_c$ is of order $U^2\delta^2\sim U^6$ and drops out. To order $U^4$,

$$
E_K-E_{\rm RPA}=(2\eta-\eta^2)D,\qquad D=\tfrac12{\rm Tr}(G_s\Sigma_c)^2 .
$$

Two spins and two orbitals contribute equally, the antibonding orbital by particle-hole symmetry. With $G_{s,b}=1/(i\omega+t)$, closing the contour around the pole at $i\omega=-t$ gives

$$
\int\frac{d\omega}{2\pi}\frac{1}{(i\omega-a)^2(i\omega+t)^2}=\frac{2}{(a+t)^3},
\qquad D=\frac{4A^2}{(a+t)^3}.
$$

For $U\ll t$ we have $\Omega\to2t$, $A\to U^2/2$ and $a+t\to4t$. At $\eta=1$,

$$
E_{\rm scGW}-E_{\rm RPA}\;\to\;\frac{U^4}{64\,t^3}.
$$

The two energies therefore agree through third order in $U$ in this model, and the difference begins at fourth order with a positive sign. Agreement for a weakly correlated system is thus no evidence that the methods are identical. The law is only a limit: at $U/t=0.05$ the computed difference is already 8% below it. Extrapolating the computed ratios to $U=0$ gives $0.999$, against the expected 1.

The factor $2\eta-\eta^2$ also shows that, at this order, the scGW point is a maximum along the line. A lower value of $E_K$ is therefore not a sign of a better Green function.

## A second formula, and a trap

A total energy can also be computed from a Green function with the Galitskii-Migdal formula,

$$
E_{GM}=T+V_{\rm ext}+E_H+E_x+\tfrac12{\rm Tr}\,\Sigma_cG .
$$

It agrees with Klein at the scGW solution, and stationarity is the reason. Consider the trial functions $G_\alpha(\tau)=G(\alpha\tau)$. They leave the density matrix, and with it $T$, $V_{\rm ext}$, $E_H$ and $E_x$, unchanged. In frequency, $G_\alpha(i\omega)=G(i\omega/\alpha)/\alpha$. Changing the integration variable multiplies $B={\rm Tr}\ln(-G)-{\rm Tr}(i\omega G-1)$ by $\alpha$; the extra constant $-\ln\alpha$ integrates to zero with the convergence factor. Likewise $P_\alpha(i\omega)=P(i\omega/\alpha)/\alpha$, so $\Phi_c$ becomes $\alpha\Phi_c$ with $v$ replaced by $v/\alpha$. Its derivative at $\alpha=1$ is $\Phi_c$ minus

$$
v\frac{\partial\Phi_c}{\partial v}=-\frac12\int\frac{d\omega}{2\pi}{\rm tr}\,PW_c=\tfrac12{\rm Tr}\,\Sigma_cG .
$$

Stationarity requires $B+\Phi_c-\frac12{\rm Tr}\,\Sigma_cG=0$. Since $E_K=T+V_{\rm ext}+E_H+E_x+B+\Phi_c$, the two formulas coincide there. Numerically both give $0.0982$ hartree at $t=0.1$ hartree.

At $G_s$ this argument does not apply. The correlation term is then

$$
-\frac12\int\frac{d\omega}{2\pi}\frac{4U^2\Delta^2}{(\omega^2+\Delta^2)(\omega^2+\Omega^2)}
=-\frac{U^2\Delta}{\Omega(\Omega+\Delta)},
$$

where $\int\frac{d\omega}{2\pi}[(\omega^2+\Delta^2)(\omega^2+\Omega^2)]^{-1}=[2\Delta\Omega(\Delta+\Omega)]^{-1}$ was used. At $t=0.1$ hartree it equals $-0.3492$ hartree, and the total is $0.3-0.3492=-0.0492$ hartree, not the RPA value of $0.0317$. So an energy is specified by both the formula and the Green function. This number lies near the exact energy only because its error is changing sign: the same formula is $0.093$ hartree too low at $t=0.5$, $0.011$ too low at $t=0.1$ and $0.019$ too high at $t=0.05$ hartree.

## What stretching shows

As $t\to0$, $E_{\rm RPA}\to\sqrt{tU}$, which vanishes. RPA therefore reaches the correct limit of two separate one-electron sites, but slowly and from above: its energy is positive for $t<U/8$, while the exact energy approaches zero from below as $-4t^2/U$. The scGW energy is still rising at the smallest hopping computed, $t=0.02$ hartree, where it lies $0.222$ hartree above the exact value and RPA lies $0.084$ hartree above it. These calculations do not determine its limit at $t=0$.

Self-consistency is not uniformly harmful. At $t=0.5$ hartree scGW is $0.003$ hartree below the exact energy and RPA is $0.016$ hartree below it. The scGW error is this small because it is about to change sign, which it does between $t=0.50$ and $0.45$ hartree; the RPA error changes sign between $0.35$ and $0.30$ hartree. At $t=1$ hartree scGW is $0.020$ and RPA $0.024$ hartree below the exact energy. For $U\ll t$, expanding $E_{\rm RPA}$ gives a correlation energy $-U^2/8t$, shared by scGW and twice the exact $-U^2/16t$, so there the higher scGW value is the closer one. The order is reversed at $t=0.2$ hartree and for the smaller hoppings in the table. Nor does a more accurate occupation number guarantee a better energy. At $t=0.1$ hartree the exact antibonding occupation per spin is $0.314$; $G_s$ has zero and the scGW solution has $0.092$, which is closer, yet its energy is further off.

The model leaves out repulsion between the sites and between nuclei, so its curve is not a molecular binding curve, and the ranking of the two methods need not carry over to other systems. The distinction itself does not depend on the model: RPA evaluates the GW Klein functional at a non-interacting Green function, and scGW evaluates it where Dyson's equation is satisfied. The numerical check tests both evaluations.

## Computed results

```
On-site repulsion U = 1.0 hartree
Energies in hartree:
  t       exact      RPA        scGW       scGW-RPA
  0.50   -0.61803   -0.63397   -0.62119    0.01278
  0.20   -0.14031   -0.11010   -0.07186    0.03824
  0.10   -0.03852    0.03166    0.09824    0.06657
  0.05   -0.00990    0.07913    0.17719    0.09806
  0.02   -0.00160    0.08283    0.22041    0.13759
Basis-change effect at t = 0.02: 7.8e-14 hartree
Detailed point: t = 0.10 hartree
Bare gap = 0.20000, RPA mode = 0.66332 hartree
exact energy = -0.03852 hartree = -1.048 eV
RPA energy = 0.03166 hartree = 0.862 eV
scGW energy = 0.09824 hartree = 2.673 eV
Galitskii-Migdal at Gs = -0.04924 hartree
Galitskii-Migdal at scGW G = 0.09824 hartree
Klein energy on straight path from Gs (0) to scGW G (1):
  fraction 0.00: 0.03166 hartree
  fraction 0.25: 0.06009 hartree
  fraction 0.50: 0.08091 hartree
  fraction 0.75: 0.09380 hartree
  fraction 1.00: 0.09824 hartree
Path slope at Gs: difference 0.12863, formula 0.12863 hartree
Path slope at scGW G = -8.8e-09 hartree
Slope at scGW G, second direction = -3.6e-10 hartree
Gs: Phi_c = -0.26834, trace part = 0.00000 hartree
Gs: static P even = 0.0000, odd = -10.0000 1/hartree
Gs: antibonding occupation per spin = 0.00000
scGW G: Phi_c = -0.16467, trace part = -0.03710 hartree
scGW G: static P even = -0.2466, odd = -4.3975 1/hartree
scGW G: antibonding occupation per spin = 0.09153
Exact antibonding occupation per spin = 0.31430
Weak coupling, t = 1.0 hartree:
  U = 0.05 hartree: scGW-RPA = 8.958e-08 hartree, ratio to law = 0.9173
  U = 0.10 hartree: scGW-RPA = 1.318e-06 hartree, ratio to law = 0.8433
  U = 0.20 hartree: scGW-RPA = 1.793e-05 hartree, ratio to law = 0.7174
Ratio extrapolated to U = 0: 0.999 (no unit)
```
